# Why buried short-wavelength charge in a gate dielectric barely reaches the channel: a numerical check

```python
"""
Potential at a channel interface from a charge sheet s*cos(q*x) in a gate stack.
Result under test, for an ideal metal gate at z = 0:
    G(q) = potential amplitude / charge amplitude = sinh(q*z0) / (q*D)
    D = eh*cosh(a)*cosh(b) + ei*sinh(a)*sinh(b)
        + es*(sinh(a)*cosh(b) + (eh/ei)*cosh(a)*sinh(b))
eh, ei, es: permittivities of high-k film, interlayer and semiconductor
a = q*(high-k thickness), b = q*(interlayer thickness), z0 = depth of the sheet
Independent side: finite-volume solutions of Poisson's equation.
Quantities are in SI units, except wavelengths and some integration variables
(in nm or 1/nm) and the carrier mass (in electron masses).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

NM = 1e-9
E0, QE = const.epsilon_0, const.e
K_HIGH, K_INTER, K_CHANNEL = 20.0, 3.9, 11.7
EPS = (K_HIGH * E0, K_INTER * E0, K_CHANNEL * E0)
T_HIGH, T_INTER, Z_SHEET = 2.5 * NM, 0.8 * NM, 1.5 * NM
TOTAL = T_HIGH + T_INTER
DISTANCE = TOTAL - Z_SHEET
AMPLITUDE = 0.20e-2                  # C/m2, equal to 0.20 uC/cm2
BODY_DEPTH = 30 * NM
CENTROID = 1.0 * NM
STEP = 0.005 * NM

# Free-electron estimate of the screening length in the metal gate
METAL_DENSITY = 5e28                 # 1/m3, rough


def electron_gas_density(energy):
    return (2 * const.m_e * energy) ** 1.5 / (3 * np.pi**2 * const.hbar**3)


fermi_energy = (const.hbar**2 * (3 * np.pi**2 * METAL_DENSITY) ** (2 / 3)
                / (2 * const.m_e))
metal_dos = 1.5 * METAL_DENSITY / fermi_energy
METAL_LENGTH = np.sqrt(E0 / (QE**2 * metal_dos))
shift = 1e-4 * fermi_energy
numerical_dos = (electron_gas_density(fermi_energy + shift)
                 - electron_gas_density(fermi_energy - shift)) / (2 * shift)
assert abs(numerical_dos / metal_dos - 1) < 1e-6

# Local (long-wave) thermal response of a single two-dimensional subband.
# Used as a sheet exactly at the interface, it overstates carrier screening:
# a real layer has depth and responds far more weakly at short wavelengths.
CARRIERS, MASS, VALLEYS, TEMPERATURE = 1e17, 0.19, 2, 300.0
thermal = const.k * TEMPERATURE
dos_2d = VALLEYS * MASS * const.m_e / (np.pi * const.hbar**2)
filling = CARRIERS / (dos_2d * thermal)
CARRIER_CAP = QE**2 * dos_2d * (1 - np.exp(-filling))
reduced_mu = np.log(np.expm1(filling))


def subband_filling(mu):
    return quad(lambda x: 1 / (1 + np.exp(x - mu)), 0, 60)[0]


assert abs(subband_filling(reduced_mu) / filling - 1) < 1e-6
slope = (subband_filling(reduced_mu + 0.01)
         - subband_filling(reduced_mu - 0.01)) / 0.02
assert abs(QE**2 * dos_2d * slope / CARRIER_CAP - 1) < 1e-4


def closed_response(q, eps=EPS):
    eh, ei, es = eps
    a, b = q * T_HIGH, q * T_INTER
    u_end = np.sinh(a) * np.cosh(b) + eh / ei * np.cosh(a) * np.sinh(b)
    flux_end = eh * np.cosh(a) * np.cosh(b) + ei * np.sinh(a) * np.sinh(b)
    return np.sinh(q * Z_SHEET) / (q * (flux_end + es * u_end))


def march(u, flux, eps, phase):
    """Carry potential and flux/q across a uniform layer."""
    return (u * np.cosh(phase) + flux / eps * np.sinh(phase),
            flux * np.cosh(phase) + eps * u * np.sinh(phase))


def variant_response(q, gate="ideal", sheet_cap=0.0, body=np.inf,
                     source=Z_SHEET, eps=EPS):
    """Layer solution with other gates, channel carriers or a grounded body."""
    eh, ei, es = eps
    start = {"ideal": (0.0, eh), "none": (1.0, eh),
             "screened": (1.0, E0 * np.sqrt(1 + 1 / (q * METAL_LENGTH)**2))}
    top = start[gate]
    u, flux = march(*march(*top, eh, q * T_HIGH), ei, q * T_INTER)
    u_source = u if source == TOTAL else march(*top, eh, q * source)[0]
    es_eff = es / np.tanh(q * body)
    return u_source / (q * (flux + es_eff * u) + sheet_cap * u)


def gate_share(q):
    """Flux amplitude reaching the gate per unit sheet charge."""
    eh, ei, es = EPS
    lower = march(1.0, es, ei, q * T_INTER)
    at_sheet = march(*lower, eh, q * (T_HIGH - Z_SHEET))
    return at_sheet[0] / march(*at_sheet, eh, q * Z_SHEET)[0]


def numerical_profile(q, gate="ideal", sheet_cap=0.0, body=np.inf,
                      source=Z_SHEET, eps=EPS):
    """Finite-volume potential for a unit charge sheet at depth source."""
    eh, ei, es = eps
    depth_top = {"ideal": 0.0, "none": 12 / q, "screened": 12 * METAL_LENGTH}
    n_top = round(depth_top[gate] / STEP)
    n_oxide = round(TOTAL / STEP)
    n_channel = round(min(body, 12 / q) / STEP)
    middle = (np.arange(n_top + n_oxide + n_channel) + 0.5 - n_top) * STEP
    cell = np.where(middle < T_HIGH, eh, np.where(middle < TOTAL, ei, es))
    decay = np.full(len(cell), q**2)
    if gate == "screened":
        cell[middle < 0] = E0
        decay[middle < 0] += 1 / METAL_LENGTH**2
    half = cell * decay * STEP / 2
    diagonal = (cell[:-1] + cell[1:]) / STEP + half[:-1] + half[1:]
    interface = n_top + n_oxide
    diagonal[interface - 1] += sheet_cap
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = -cell[1:-1] / STEP
    bands[1] = diagonal
    bands[2, :-1] = -cell[1:-1] / STEP
    charge = np.zeros(len(diagonal))
    charge[n_top + round(source / STEP) - 1] = 1.0
    phi = np.concatenate(([0.0], solve_banded((1, 1), bands, charge), [0.0]))
    return phi, cell, interface


def numerical_response(q, **options):
    phi, _, interface = numerical_profile(q, **options)
    return phi[interface]


def close(value, reference, tolerance=2e-3):
    assert abs(value / reference - 1) < tolerance, (value, reference)


wavelengths = np.array([100.0, 30.0, 10.0, 5.0, 3.0, 2.0])
waves = 2 * np.pi / (wavelengths * NM)
long_limit = Z_SHEET / EPS[0]

# Stack formula, gate-free variant and flux balance against finite volumes
for q in waves:
    phi, cell, interface = numerical_profile(q)
    close(phi[interface], closed_response(q))
    close(numerical_response(q, gate="none"), variant_response(q, gate="none"))
    close(EPS[0] * phi[1] / STEP, gate_share(q))
    average = (phi[:interface] + phi[1:interface + 1]) / 2
    sideways = q**2 * np.sum(cell[:interface] * average) * STEP
    close(sideways, 1 - gate_share(q) - EPS[2] * q * closed_response(q))

# Single-slab formula
slab = (EPS[0], EPS[0], EPS[2])
for q in waves[[0, 2, 5]]:
    slab_formula = np.sinh(q * Z_SHEET) / (
        q * (EPS[0] * np.cosh(q * TOTAL) + EPS[2] * np.sinh(q * TOTAL)))
    close(numerical_response(q, eps=slab), slab_formula)

# Long-wave and short-wave limits
close(closed_response(1e-5 / NM), long_limit, 1e-3)


def short_wave(q):
    eh, ei, es = EPS
    return 2 * ei * np.exp(-q * DISTANCE) / (q * (eh + ei) * (ei + es))


close(short_wave(waves[-1]), numerical_response(waves[-1]), 1e-2)
close(short_wave(2 * waves[-1]), closed_response(2 * waves[-1]), 1e-4)
interface_response = variant_response(waves[-1], source=TOTAL)
close(numerical_response(waves[-1], source=TOTAL), interface_response)
close(1 / (waves[-1] * (EPS[1] + EPS[2])), interface_response, 1e-2)

# Identity that makes the response fall monotonically with q
for q in waves[[1, 2, 4]]:
    from_sheet, cell, _ = numerical_profile(q)
    from_channel, _, _ = numerical_profile(q, source=TOTAL)
    product = from_sheet * from_channel
    integral = np.sum(cell * (product[:-1] + product[1:]) / 2) * STEP
    up, down = q * np.sqrt(1.001), q * np.sqrt(0.999)
    derivative = (closed_response(up) - closed_response(down)) / (0.002 * q**2)
    close(-integral, derivative)

# Two-dimensional Poisson solution with two simultaneous harmonics
period, n_x, dz = 6 * NM, 96, 0.05 * NM
q_first = 2 * np.pi / period
n_z = round((TOTAL + 12 * NM) / dz)
middle = (np.arange(n_z) + 0.5) * dz
cell = np.where(middle < T_HIGH, EPS[0],
                np.where(middle < TOTAL, EPS[1], EPS[2]))
vertical = diags([-cell[1:-1] / dz, (cell[:-1] + cell[1:]) / dz,
                  -cell[1:-1] / dz], [-1, 0, 1])
dx = period / n_x
lateral = diags([-1, -1, 2, -1, -1], [-(n_x - 1), -1, 0, 1, n_x - 1],
                shape=(n_x, n_x)) / dx**2
weight = diags((cell[:-1] + cell[1:]) / 2 * dz)
matrix = (kron(vertical, identity(n_x)) + kron(weight, lateral)).tocsc()
x = np.arange(n_x) * dx
charge = np.zeros((n_z - 1, n_x))
charge[round(Z_SHEET / dz) - 1] = np.cos(q_first * x) + np.cos(2 * q_first * x)
potential = spsolve(matrix, charge.ravel()).reshape(n_z - 1, n_x)
spectrum = 2 * np.fft.rfft(potential[round(TOTAL / dz) - 1]).real / n_x
close(spectrum[1], closed_response(q_first), 1e-2)
close(spectrum[2], closed_response(2 * q_first), 1e-2)
assert np.max(np.abs(spectrum[3:])) < 1e-8 * spectrum[1]


# Variance from uncorrelated point charges, per unit charge squared and density
def variance_integral(low=0.0, eps=EPS):
    value = quad(lambda y: y * closed_response(y / NM, eps)**2,
                 low, 15, epsabs=0, epsrel=1e-8, limit=200)[0]
    return value / (2 * np.pi * NM**2)


uniform = (EPS[0],) * 3


def image_potential(r):
    real = 1 / np.hypot(r, DISTANCE / NM)
    image = 1 / np.hypot(r, (TOTAL + Z_SHEET) / NM)
    return real - image


area_integral = quad(lambda r: 2 * np.pi * r * image_potential(r)**2,
                     0, np.inf, epsabs=0, epsrel=1e-8, limit=200)[0]
close(variance_integral(eps=uniform),
      area_integral / (4 * np.pi * EPS[0])**2, 1e-5)
RANDOM_DENSITY = 1e16                # 1/m2
variance = variance_integral()
random_rms = QE * np.sqrt(RANDOM_DENSITY * variance)

# Neglected effects, each checked by finite volumes
effects = {"TiN screening": {"gate": "screened"},
           "channel carriers": {"sheet_cap": CARRIER_CAP},
           "grounded body": {"body": BODY_DEPTH}}
effect_waves = waves[[0, 2, 5]]
effect_ratios = {}
for name, options in effects.items():
    ratios = []
    for q in effect_waves:
        changed = variant_response(q, **options)
        close(numerical_response(q, **options), changed)
        ratios.append(changed / closed_response(q))
    effect_ratios[name] = ratios
for q in effect_waves:
    phi, _, interface = numerical_profile(q)
    close(phi[interface + round(CENTROID / STEP)] / phi[interface],
          np.exp(-q * CENTROID))
half_k = (EPS[0] / 2, EPS[1], EPS[2])
close(numerical_response(waves[-1], eps=half_k),
      closed_response(waves[-1], half_k))
tenth = brentq(lambda w: closed_response(2 * np.pi / (w * NM)) / long_limit
               - 0.1, 1, 100)

print(f"relative permittivities: high-k {K_HIGH:.1f}, interlayer {K_INTER:.1f}, "
      f"channel {K_CHANNEL:.1f}")
print(f"high-k thickness {T_HIGH/NM:.2f} nm; interlayer {T_INTER/NM:.2f} nm")
print(f"sheet depth {Z_SHEET/NM:.2f} nm; distance to channel {DISTANCE/NM:.2f} nm")
print(f"charge amplitude {AMPLITUDE*100:.2f} uC/cm2 = "
      f"{AMPLITUDE/QE/1e4:.3e} charges/cm2")
print(f"long-wave potential limit {AMPLITUDE*long_limit*1e3:.3f} mV")
print("wavelength nm | q 1/nm | potential mV | ratio to long limit | exp(-qd)")
for w, q in zip(wavelengths, waves):
    g = closed_response(q)
    print(f"{w:6.1f} | {q*NM:.4f} | {AMPLITUDE*g*1e3:.5f} | "
          f"{g/long_limit:.5f} | {np.exp(-q*DISTANCE):.5f}")
print("wavelength nm | flux shares: gate, semiconductor, sideways in dielectric")
for w, q in zip(wavelengths, waves):
    g, s = gate_share(q), EPS[2] * q * closed_response(q)
    print(f"{w:6.1f} | {g:.5f}, {s:.5f}, {1-g-s:.5f}")
print("wavelength nm | potential without gate mV | ratio with gate/without")
for w, q in zip(wavelengths, waves):
    free = variant_response(q, gate="none")
    print(f"{w:6.1f} | {AMPLITUDE*free*1e3:.5f} | {closed_response(q)/free:.5f}")
print(f"wavelength for one tenth of long-wave response {tenth:.3f} nm")
print(f"short-wave formula at 2 nm {AMPLITUDE*short_wave(waves[-1])*1e3:.5f} mV")
print(f"same pattern at channel interface, 2 nm wavelength "
      f"{AMPLITUDE*interface_response*1e3:.3f} mV")
print(f"interface/buried potential ratio at 2 nm "
      f"{interface_response/closed_response(waves[-1]):.1f}")
print(f"random charge density {RANDOM_DENSITY/1e4:.1e} 1/cm2; "
      f"rms potential {random_rms*1e3:.3f} mV")
for cutoff in (3.0, 5.0, 10.0, 30.0):
    share = variance_integral(2 * np.pi / cutoff) / variance
    print(f"random variance from wavelengths below {cutoff:.0f} nm: "
          f"{100*share:.3f} %")
print(f"TiN rough electron density {METAL_DENSITY/1e6:.1e} 1/cm3; "
      f"screening length {METAL_LENGTH/NM:.4f} nm")
print(f"channel carriers {CARRIERS/1e4:.1e} 1/cm2; mass {MASS:.2f} m0; "
      f"valleys {VALLEYS}; T {TEMPERATURE:.0f} K")
print(f"carrier capacitance {CARRIER_CAP*100:.2f} uF/cm2")
k_fermi = np.sqrt(2 * np.pi * CARRIERS / VALLEYS)
print(f"twice channel Fermi wavevector {2*k_fermi*NM:.3f} 1/nm")
print(f"grounded body depth {BODY_DEPTH/NM:.0f} nm; "
      f"channel charge depth {CENTROID/NM:.1f} nm")
print("potential ratios to ideal model at wavelengths 100, 10, 2 nm (carriers: local sheet at interface):")
for name, ratios in effect_ratios.items():
    print(f"  {name}: " + ", ".join(f"{value:.4f}" for value in ratios))
print("  single plane at channel charge depth: "
      + ", ".join(f"{np.exp(-q*CENTROID):.4f}" for q in effect_waves))
print(f"ratio at 2 nm if high-k permittivity is halved "
      f"{closed_response(waves[-1], half_k)/closed_response(waves[-1]):.3f}")
print(f"upper bound on pattern's normal field in interlayer "
      f"{AMPLITUDE/EPS[1]/1e8:.3f} MV/cm")
print(f"thermal voltage at {TEMPERATURE:.0f} K: {thermal/QE*1e3:.2f} mV")
print("tests ok")
```

It prints:

```
relative permittivities: high-k 20.0, interlayer 3.9, channel 11.7
high-k thickness 2.50 nm; interlayer 0.80 nm
sheet depth 1.50 nm; distance to channel 1.80 nm
charge amplitude 0.20 uC/cm2 = 1.248e+12 charges/cm2
long-wave potential limit 16.941 mV
wavelength nm | q 1/nm | potential mV | ratio to long limit | exp(-qd)
 100.0 | 0.0628 | 13.46206 | 0.79464 | 0.89306
  30.0 | 0.2094 | 8.29897 | 0.48987 | 0.68592
  10.0 | 0.6283 | 2.29258 | 0.13533 | 0.32272
   5.0 | 1.2566 | 0.40021 | 0.02362 | 0.10415
   3.0 | 2.0944 | 0.05254 | 0.00310 | 0.02305
   2.0 | 3.1416 | 0.00528 | 0.00031 | 0.00350
wavelength nm | flux shares: gate, semiconductor, sideways in dielectric
 100.0 | 0.94568, 0.04381, 0.01051
  30.0 | 0.81182, 0.09003, 0.09815
  10.0 | 0.44106, 0.07461, 0.48433
   5.0 | 0.15946, 0.02605, 0.81449
   3.0 | 0.04365, 0.00570, 0.95065
   2.0 | 0.00899, 0.00086, 0.99015
wavelength nm | potential without gate mV | ratio with gate/without
 100.0 | 96.58836 | 0.13938
  30.0 | 20.38822 | 0.40705
  10.0 | 2.76837 | 0.82814
   5.0 | 0.41014 | 0.97579
   3.0 | 0.05264 | 0.99811
   2.0 | 0.00528 | 0.99992
wavelength for one tenth of long-wave response 8.593 nm
short-wave formula at 2 nm 0.00527 mV
same pattern at channel interface, 2 nm wavelength 4.599 mV
interface/buried potential ratio at 2 nm 871.5
random charge density 1.0e+12 1/cm2; rms potential 8.283 mV
random variance from wavelengths below 3 nm: 0.021 %
random variance from wavelengths below 5 nm: 0.696 %
random variance from wavelengths below 10 nm: 11.083 %
random variance from wavelengths below 30 nm: 62.460 %
TiN rough electron density 5.0e+22 1/cm3; screening length 0.0604 nm
channel carriers 1.0e+13 1/cm2; mass 0.19 m0; valleys 2; T 300 K
carrier capacitance 23.21 uF/cm2
twice channel Fermi wavevector 1.121 1/nm
grounded body depth 30 nm; channel charge depth 1.0 nm
potential ratios to ideal model at wavelengths 100, 10, 2 nm (carriers: local sheet at interface):
  TiN screening: 1.7260, 1.1784, 1.0001
  channel carriers: 0.1260, 0.3045, 0.6520
  grounded body: 0.9909, 1.0000, 1.0000
  single plane at channel charge depth: 0.9391, 0.5335, 0.0432
ratio at 2 nm if high-k permittivity is halved 1.718
upper bound on pattern's normal field in interlayer 0.579 MV/cm
thermal voltage at 300 K: 25.85 mV
tests ok
```
